## Equal force constants in the Cai–Thorpe theorem

Consider a tetrahedral alloy $A_{1-x}B_xC$ with cations placed at random. Its energy is harmonic, with stretching terms $\tfrac12 k(\ell-L^0)^2$ and bending terms that prefer the same angles for both cations. If all force constants are independent of species, the Cai–Thorpe theorem gives

$$\langle \ell_{AC}\rangle=\bar L-x\,a^{**}\Delta,\qquad \langle \ell_{BC}\rangle=\bar L+(1-x)\,a^{**}\Delta .$$

Here $\Delta=L^0_{BC}-L^0_{AC}$ and $\bar L=(1-x)L^0_{AC}+xL^0_{BC}$, so the mean length obeys Vegard's law. The strain energy per cation is $2k(1-a^{**})x(1-x)\Delta^2$. The rigidity parameter $a^{**}$ follows from the lattice Green function and the ratio of bending to stretching constants.

The assumption examined here is that the force constants are equal. A triangular spring network shows its role in closed form.

### Where the assumption enters

Let each nearest-neighbour bond of a periodic triangular lattice be independently of type $B$ with probability $x$, otherwise of type $A$. The natural lengths are $L_A$ and $L_B=L_A+\Delta$, and the spring constants are $k_A$ and $k_B$. The cell is free to change size and shape at zero stress, and the energy is minimised. Define

$$\sigma_b=\begin{cases}1-x,& b\text{ of type }B\\ -x,& b\text{ of type }A\end{cases}$$

Then $\langle\sigma_b\rangle=0$, $\langle\sigma_b^2\rangle=x(1-x)$ and $\langle\sigma_b^3\rangle=x(1-x)(1-2x)$. Measured from $\bar L=(1-x)L_A+xL_B$, the natural lengths are $s_b=\Delta\,\sigma_b$ and the actual lengths are $e_b$. Extensions are taken linear in the displacements, so the vectors $e$ compatible with the lattice form a linear space $V$. Let $P$ be the orthogonal projector onto $V$, and $Q=1-P$.

With $r=s-e$ and $K$ the diagonal matrix of spring constants, the energy is $\tfrac12 r^TKr$. Its minimum requires

$$PKr=0 .$$

If $K=k\,\mathbf 1$, this becomes $Pr=0$, hence $e=Ps$. **This is where equal force constants are used:** the response matrix depends on geometry alone, not on the arrangement of species. Averaging over all other bonds leaves $\langle e_b\rangle=a\,\Delta\,\sigma_b$ with $a=P_{bb}$, which is the theorem for this network.

The value of $a$ follows by counting. For $N$ sites, $V$ has dimension $2N-2+3$: displacements without the two translations, plus three strains. For a periodic cell with the threefold symmetry of the lattice, $P_{bb}$ is equal for all $3N$ bonds, so

$$a=\frac{2N+1}{3N}\;\to\;\frac23\qquad(N\to\infty).$$

### The first correction

Now let $k_A\ne k_B$ and write

$$K_b=\bar k(1+\eta\sigma_b),\qquad \bar k=(1-x)k_A+xk_B,\qquad \eta=\frac{k_B-k_A}{\bar k}.$$

Let $D$ be the diagonal matrix with entries $\eta\sigma_b$. Equilibrium gives $Pr=-PDr$, and $e\in V$ gives $Qr=Qs$. Therefore

$$r=Qs-PDr=Qs-PDQs+O(\eta^2),\qquad e=Ps+PDQs+O(\eta^2).$$

Fix the type of bond $b$ and average over the others. In

$$(PDQs)_b=\eta\Delta\sum_{c,d}P_{bc}\,\sigma_c\,Q_{cd}\,\sigma_d$$

the terms with $c=d$ survive. A uniform extension lies in $V$, so $\sum_cP_{bc}=1$ and $\sum_{c\neq b}P_{bc}=1-a$. Hence

$$\langle e_b\rangle=a\Delta\sigma_b+\eta\Delta(1-a)\left[a\sigma_b^2+(1-a)x(1-x)\right].$$

Averaging over both types gives the deviation from Vegard's law, and subtracting them gives the bond-length splitting:

$$\langle\ell\rangle=\bar L+\eta(1-a)x(1-x)\Delta,$$

$$\langle\ell_B\rangle-\langle\ell_A\rangle=a\Delta\left[1+\eta(1-a)(1-2x)\right].$$

For the energy, $PQ=0$ removes the cross term in $r^Tr$ at first order, leaving $\tfrac12\bar k\,(s^TQs+s^TQDQs)$. The third moment of $\sigma_b$ then gives, per bond,

$$u=\tfrac12\bar k(1-a)x(1-x)\Delta^2\left[1+\eta(1-a)(1-2x)\right].$$

At $x=\tfrac12$ the first-order corrections to splitting and energy vanish, the latter relative to a network with uniform constant $\bar k$. The shift of the mean length remains.

### Size in the triangular network

Take a model network with assumed values $x=$ 0.25, $L_A=$ 2.4 Å, $L_B=$ 2.5 Å, $k_A=$ 5 eV/Å² and $k_B=$ 6 eV/Å². Then $\eta=$ 0.190, and with $a=\tfrac23$:

| Quantity | Uniform constant $\bar k$ | With first correction |
|---|---|---|
| Mean length (Å) | 2.4250 | 2.4262 |
| Splitting (Å) | 0.0667 | 0.0688 |
| Energy per bond (meV) | 1.64 | 1.69 |

The mean length shifts by 1.19 % of $\Delta$. Splitting and energy each change by 3.17 %.

The dilute limit $x\to0$ tests the truncation. For one $B$ bond in an $A$ network, $\eta=k_B/k_A-1$ and $D$ acts on that bond alone. The equation for $r$ closes as $r_b=(1-a)\Delta-a\eta r_b$, so

$$e_b=a\Delta\,\frac{1+\eta}{1+a\eta}=a\Delta\left[1+(1-a)\eta+O(\eta^2)\right].$$

For the same springs, the full factor multiplying $a\Delta$ is 1.059, and its first-order form is 1.067. In this limit, first-order theory overestimates the extension by 0.74 %.